**Emission enhancement from the work done on a dipole current**

The program computes $F=W/W_{\rm hom}$, where $W=-\mathrm{Re}[E S^*]$, $E$ is the field at the dipole node, $S$ is the transform of $\dot p$, and $W_{\rm hom}$ comes from a homogeneous run with the same cell and time step. It asserts that the homogeneous power follows the predicted grid error $1+(k\Delta)^2/8-(\omega\Delta t)^2/12$ on three grids, with $k$ the host wavenumber, $\Delta$ the cell and $\Delta t$ the time step. It also asserts agreement with a wavenumber integral for a layer on a mirror, and agreement between work and box flux for a disc. Further assertions limit the changes with cell size, run length and wall position. The layer's extrapolated $F$ is 1.1617, against 1.1616 from the integral. For a GaAs-like disc on a perfect mirror at 10 000 nm, the extrapolated $F$ is 2.896, and moving the walls on the coarsest grid changes $F$ by −0.26%. A half-step error in the field's time stamp gives homogeneous powers 6.5 to 32 times the continuum value, growing as the grid is refined.

## Numerical verification

```python
"""Emission enhancement of a dipole from time-domain Maxwell simulation.

Result under test: F = W / W_hom, where W = -Re[E(w) S*(w)] is the spectral work
done by the dipole current, S is the transform of dp/dt, E is the field at the
dipole node, and W_hom is the same quantity in the unbounded host on the same grid.
The dipole points along z on the axis of a rotationally symmetric structure, so
only Ez, Er and Hphi occur. The code stores Q = r*Hphi.
Independent roads: an integral over lateral wavenumber for planar layers, the flux
through a closed box, and a predicted grid error of the homogeneous power.
Lengths are in metres inside the program and in nm in the printout.
"""
import numpy as np
from scipy.integrate import quad
from scipy.constants import c, epsilon_0, mu_0, hbar, e, m_e, k as k_B

N_HOST = 3.3                  # rough index of GaAs/AlGaAs near 10 um
LAYER = 1500e-9               # thickness of the semiconductor on the mirror
DISC_RADIUS = 2000e-9
HEIGHT = LAYER / 2            # dipole height above the mirror
LAM0 = 10000e-9
W0 = 2 * np.pi * c / LAM0
K0 = W0 / c
COURANT = 0.6                 # c*dt/cell
TAU = 5 / W0                  # width of the Gaussian pulse
T_PEAK = 6 * TAU
GRIDS = (9, 15, 21)           # cells per layer thickness (odd multiples of 3)


def dipole_moment(t):
    return np.exp(-(t - T_PEAK)**2 / (2 * TAU**2)) * np.cos(W0 * (t - T_PEAK))


def simulate(kind, cells, path, extra=0, probe=False):
    """kind: 'host', 'layer' or 'disc'; path = c * simulated time;
    extra = outward shift of the outer walls in layer thicknesses."""
    d = LAYER / cells
    dt = COURANT * d / c
    host = kind == 'host'
    nr = (7 if host else 12 + extra) * cells
    nz = (15 if host else 11 + extra) * cells
    ks = (nz - 1) // 2 if host else (cells - 1) // 2
    wall = (5 if host else 7) * LAYER
    rate_max = 2 * 12 * c / (N_HOST * wall) if host else 2 * 8 * c / wall

    eps = np.ones((nr, nz))
    if host:
        eps[:] = N_HOST**2
    elif kind == 'layer':
        eps[:, :cells] = N_HOST**2
    else:
        eps[:round(DISC_RADIUS / d), :cells] = N_HOST**2
    eps_z = 0.5 * (eps[1:] + eps[:-1])
    eps_r = 0.5 * (eps[:, 1:] + eps[:, :-1])

    def loss(x, length, both):
        f = np.clip((x - (length - wall)) / wall, 0, None)**3
        if both:
            f = f + np.clip((wall - x) / wall, 0, None)**3
        return f

    def damping(r, z):
        total = loss(r, nr * d, False)[:, None] + loss(z, nz * d, host)[None, :]
        return np.exp(-dt * rate_max * total)

    r_node, r_half = np.arange(nr) * d, (np.arange(nr) + 0.5) * d
    z_node, z_half = np.arange(1, nz) * d, (np.arange(nz) + 0.5) * d
    damp_h, damp_r = damping(r_half, z_half), damping(r_half, z_node)
    damp_z = damping(r_node, z_half)
    damp_axis, damp_z = damp_z[0].copy(), damp_z[1:].copy()
    coef_h = dt * r_half[:, None] / (mu_0 * d)
    coef_r = dt / (epsilon_0 * eps_r * r_half[:, None] * d)
    coef_z = dt / (epsilon_0 * eps_z * r_node[1:, None] * d)
    coef_axis = 8 * dt / (epsilon_0 * eps[0] * d**2)
    coef_src = dt / (epsilon_0 * eps[0, ks] * np.pi * d**3 / 4)

    ez, er, q = np.zeros((nr + 1, nz)), np.zeros((nr, nz + 1)), np.zeros((nr, nz))
    wh, wr, wz = np.empty((nr, nz)), np.empty((nr, nz - 1)), np.empty((nr - 1, nz))
    er_in, ez_in = er[:, 1:-1], ez[1:-1]
    steps = int(path / (c * dt))
    p = dipole_moment(np.arange(steps + 1) * dt)
    current = np.diff(p) / dt
    field = np.empty(steps)
    bi, bk = 3 * cells, 2 * cells          # closed box used for the flux
    side_e, side_q = np.zeros(bk, complex), np.zeros(bk, complex)
    top_e, top_q = np.zeros(bi, complex), np.zeros(bi, complex)
    floor_q = np.zeros(bi, complex)
    nd = round(DISC_RADIUS / d)
    ringing = np.zeros(nd)

    for n in range(steps):
        np.subtract(ez[1:], ez[:-1], out=wh)
        wh -= er[:, 1:]
        wh += er[:, :-1]
        wh *= coef_h
        q += wh
        q *= damp_h
        np.subtract(q[:, 1:], q[:, :-1], out=wr)
        wr *= coef_r
        er_in -= wr
        er_in *= damp_r
        np.subtract(q[1:], q[:-1], out=wz)
        wz *= coef_z
        ez_in += wz
        ez_in *= damp_z
        ez[0] += coef_axis * q[0]
        ez[0, ks] -= coef_src * current[n]
        ez[0] *= damp_axis
        field[n] = ez[0, ks]
        if probe:
            ph = np.exp(1j * W0 * (n + 0.5) * dt) * dt
            pe = np.exp(1j * W0 * (n + 1) * dt) * dt
            side_e += pe * ez[bi, :bk]
            side_q += ph * q[bi - 1, :bk]
            top_e += pe * er[:bi, bk]
            top_q += ph * q[:bi, bk - 1]
            floor_q += ph * q[:bi, 0]
            if n * dt > 2 * T_PEAK:
                ringing += ez[:nd, ks]**2
    out = dict(field=field, current=current, dt=dt, cell=d)
    if probe:
        out['flux'] = 2 * np.pi * d * (np.sum((top_e * top_q.conj()).real)
                                       - np.sum((side_e * side_q.conj()).real))
        out['floor'] = 2 * np.pi * d * np.sum(np.abs(floor_q)**2 / r_half[:bi])
        out['profile'] = np.sum(r_node[:nd] * ringing) / np.sum(r_node[:nd]) / ringing[0]
    return out


def work(run, lam, slip=0.0):
    """Spectral work and its ratio to the continuum Larmor value.
    slip = error of the field's time stamp in steps."""
    w = 2 * np.pi * c / np.atleast_1d(lam)
    n, dt = np.arange(len(run['field'])), run['dt']
    base = np.exp(1j * np.outer(w, n * dt))
    ef = (base @ run['field']) * np.exp(1j * w * (1 - slip) * dt) * dt
    sf = (base @ run['current']) * np.exp(1j * w * 0.5 * dt) * dt
    value = -(ef * sf.conj()).real
    larmor = np.abs(sf)**2 * N_HOST * w**2 / (6 * np.pi * epsilon_0 * c**3)
    return value, value / larmor


def kernel(s, n=N_HOST, n_top=1.0, eps_metal=None):
    """Planar-layer integrand; s = lateral wavenumber / vacuum wavenumber."""
    s = complex(s)
    k1, k2 = np.sqrt(n**2 - s * s), np.sqrt(n_top**2 - s * s)
    r_top = (n_top**2 * k1 - n**2 * k2) / (n_top**2 * k1 + n**2 * k2)
    r_bot = 1.0
    if eps_metal is not None:
        km = np.sqrt(eps_metal - s * s)
        r_bot = (eps_metal * k1 - n**2 * km) / (eps_metal * k1 + n**2 * km)
    down = r_bot * np.exp(2j * K0 * k1 * HEIGHT)
    up = r_top * np.exp(2j * K0 * k1 * (LAYER - HEIGHT))
    return 1.5 * s**3 / (n**3 * k1) * (1 + down) * (1 + up) / (1 - down * up)


def planar(**kw):
    end, dip = N_HOST + 1.0, 0.3

    def arc(t):
        s = t - 1j * dip * np.sin(np.pi * t / end)
        ds = 1 - 1j * dip * np.pi / end * np.cos(np.pi * t / end)
        return (kernel(s, **kw) * ds).real
    near = quad(arc, 0, end, limit=400, epsabs=1e-9)[0]
    far = quad(lambda t: kernel(t, **kw).real, end, 60, limit=400, epsabs=1e-9)[0]
    return near + far


# Quantum rate by an integral over field modes against classical power / (hbar w)
dip = e * 2e-9                                   # rough intersubband dipole, e * 2 nm
angular = 2 * np.pi * quad(lambda th: np.sin(th)**3, 0, np.pi)[0]
mode_density = (N_HOST * W0 / c)**2 * (N_HOST / c) / (2 * np.pi)**3
gamma0 = (2 * np.pi / hbar**2 * hbar * W0 / (2 * epsilon_0 * N_HOST**2)
          * dip**2 * mode_density * angular)
classical = W0**4 * (2 * dip)**2 * N_HOST / (12 * np.pi * epsilon_0 * c**3)
assert abs(gamma0 * hbar * W0 / classical - 1) < 1e-9

# Stability: largest eigenvalue of the radial curl-curl matrix, in units 1/cell^2
m = 80
grad = np.eye(m, m, 1) - np.eye(m)
div = np.zeros((m, m))
div[0, 0] = 4
for i in range(1, m):
    div[i, i], div[i, i - 1] = (i + 0.5) / i, -(i - 0.5) / i
radial_max = np.max(np.linalg.eigvals(-grad @ div).real)
assert radial_max <= 6 and COURANT < 2 / np.sqrt(10) <= 2 / np.sqrt(radial_max + 4)

# Planar integral: image formula, and no radiation between air and host light lines
x = 2 * N_HOST * K0 * HEIGHT
image = 1 - 3 * (np.cos(x) / x**2 - np.sin(x) / x**3)
image_integral = planar(n_top=N_HOST)
assert abs(image_integral - image) < 1e-6
for s in (1.2, 1.9, 2.5, 3.1):
    assert abs(kernel(s).real) < 1e-9 * abs(kernel(s))
f_exact = planar()
f_air = quad(lambda a: (kernel(np.sin(a)) * np.cos(a)).real, 0, np.pi / 2, limit=200)[0]
assert 0 < f_air < f_exact

# Simulations on three grids
lam_scan = np.arange(8500, 13001, 25) * 1e-9
host_ratio, host_pred, host_slip = [], [], []
f_layer, f_layer_raw, f_disc, peak_f, peak_lam = [], [], [], [], []
for cells in GRIDS:
    host = simulate('host', cells, 180e-6)
    layer = simulate('layer', cells, 260e-6)
    disc = simulate('disc', cells, 400e-6, probe=True)
    h0 = work(host, LAM0)[1][0]
    kd = N_HOST * K0 * host['cell']
    pred = 1 + kd**2 / 8 - (W0 * host['dt'])**2 / 12
    # allowance: next order in cell size, plus residual wall reflection
    assert abs(h0 - pred) < 3e-4 + 0.1 * kd**4, (cells, h0, pred)
    host_ratio.append(h0)
    host_pred.append(pred)
    host_slip.append(work(host, LAM0, slip=0.5)[1][0])
    raw = work(layer, LAM0)[1][0]
    f_layer_raw.append(raw)
    f_layer.append(raw / h0)
    f_disc.append(work(disc, LAM0)[1][0] / h0)
    scan = work(disc, lam_scan)[1] / work(host, lam_scan)[1]
    j = int(np.argmax(scan))
    assert 0 < j < len(scan) - 1
    a, b, g = scan[j - 1:j + 2]
    shift = 0.5 * (a - g) / (a - 2 * b + g)
    peak_lam.append(lam_scan[j] + shift * (lam_scan[1] - lam_scan[0]))
    peak_f.append(b - 0.25 * (a - g) * shift)
    if cells == GRIDS[0]:
        h_coarse = h0
fine_disc, fine_scan = disc, scan
assert min(abs(v - 1) for v in host_slip) > 1


def extrapolate(v):
    return v[2] + (v[2] - v[1]) * GRIDS[1]**2 / (GRIDS[2]**2 - GRIDS[1]**2)


err = [v / f_exact - 1 for v in f_layer]
err_raw = [v / f_exact - 1 for v in f_layer_raw]
layer_ext = extrapolate(f_layer)
assert abs(err[2]) < 0.02 and abs(err[2]) < abs(err[0]), err
assert abs(layer_ext / f_exact - 1) < 0.01, (layer_ext, f_exact)
assert abs(peak_lam[2] - peak_lam[1]) < abs(peak_lam[1] - peak_lam[0]), peak_lam
assert abs(peak_f[2] / peak_f[1] - 1) < 0.03, peak_f
assert abs(f_disc[2] / f_disc[1] - 1) < 0.05, f_disc

# Run length, power balance and wall position on the coarse grid
long_disc = simulate('disc', GRIDS[0], 800e-6, probe=True)
w_long, r_long = work(long_disc, LAM0)
balance = long_disc['flux'] / w_long[0] - 1
time_change = f_disc[0] / (r_long[0] / h_coarse) - 1
assert abs(balance) < 1e-4, balance
assert abs(time_change) < 2e-3, time_change
wide_disc = work(simulate('disc', GRIDS[0], 400e-6, extra=3), LAM0)[1][0] / h_coarse
wide_layer = work(simulate('layer', GRIDS[0], 260e-6, extra=3), LAM0)[1][0] / h_coarse
wall_disc, wall_layer = wide_disc / f_disc[0] - 1, wide_layer / f_layer[0] - 1
assert abs(wall_disc) < 0.01 and abs(wall_layer) < 0.01, (wall_disc, wall_layer)

# Neglected effects
photon = hbar * W0 / e
eps_gold = 1 - 9.0**2 / (photon * (photon + 0.07j))   # rough Drude values in eV
f_gold = planar(eps_metal=eps_gold)
surface_r = (np.sqrt(mu_0 / epsilon_0) / np.sqrt(eps_gold)).real
root = np.sqrt(eps_gold)
absorbed = 1 - abs((N_HOST - root) / (N_HOST + root))**2
absorbed_rs = 4 * surface_r * N_HOST / np.sqrt(mu_0 / epsilon_0)
assert abs(absorbed_rs / absorbed - 1) < 0.06         # first order in n/|root|
gold_share = surface_r * fine_disc['floor'] / work(fine_disc, LAM0)[0][0]
carriers = 1e23                                       # 1e17 cm^-3, rough doping
d_eps = -carriers * e**2 / (epsilon_0 * 0.067 * m_e * W0**2)
n_doped = np.sqrt(N_HOST**2 + d_eps)
f_doped = planar(n=n_doped)
energy = 2 * np.pi * hbar * c / lam_scan / e
sigma = 0.010 / (2 * np.sqrt(2 * np.log(2)))
weight = np.exp(-(energy - photon)**2 / (2 * sigma**2)) * np.abs(np.gradient(energy))
f_line = np.sum(weight * fine_scan) / np.sum(weight)
thermal = 1 / np.expm1(hbar * W0 / (k_B * 300))
disc_ext = extrapolate(f_disc)
efficiency = disc_ext * gamma0 * 1e-12                # rough non-radiative time 1 ps

print(f"wavelength {LAM0*1e9:.0f} nm, photon energy {photon:.4f} eV, host index {N_HOST}")
print(f"layer {LAYER*1e9:.0f} nm, dipole height {HEIGHT*1e9:.0f} nm, disc radius {DISC_RADIUS*1e9:.0f} nm")
print(f"c*dt/cell {COURANT}, sufficient bound {2/np.sqrt(10):.4f}, radial eigenvalue {radial_max:.3f} /cell^2")
print(f"pulse width {TAU*1e15:.2f} fs, pulse centre {T_PEAK*1e15:.1f} fs")
print(f"mirror only, no top surface: F integral {image_integral:.6f}, image formula {image:.6f}")
print(f"layer, integral: F total {f_exact:.5f}, to air {f_air:.5f}, guided {f_exact-f_air:.5f}")
print(f"layer, integral: share escaping to air {100*f_air/f_exact:.2f} %")
for i, cells in enumerate(GRIDS):
    cell = LAYER / cells
    print(f"GRID {cells} cells per layer: cell {cell*1e9:.2f} nm, {LAM0/N_HOST/cell:.1f} cells per host wavelength")
    print(f"  host power/Larmor {host_ratio[i]:.5f}, predicted {host_pred[i]:.5f}")
    print(f"  host power/Larmor with half-step slip {host_slip[i]:.3f}")
    print(f"  layer F normalised {f_layer[i]:.5f}, error {100*err[i]:.3f} %")
    print(f"  layer F by Larmor value {f_layer_raw[i]:.5f}, error {100*err_raw[i]:.3f} %")
    print(f"  disc F at 10000 nm {f_disc[i]:.4f}; peak F {peak_f[i]:.4f} at {peak_lam[i]*1e9:.1f} nm")
print(f"layer F extrapolated {layer_ext:.5f}, error {100*(layer_ext/f_exact-1):.3f} %")
print(f"disc F extrapolated at 10000 nm {disc_ext:.4f}")
print(f"disc peak extrapolated: F {extrapolate(peak_f):.4f} at {extrapolate(peak_lam)*1e9:.1f} nm")
print(f"disc F / layer F to air, at 10000 nm {disc_ext/f_air:.2f}")
print(f"coarse disc: box flux/work - 1 = {balance:.2e}")
print(f"coarse disc: change of F from run length 400 vs 800 um of light path {100*time_change:.4f} %")
print(f"coarse grid: change of F, walls moved 4500 nm: disc {100*wall_disc:.3f} %, layer {100*wall_layer:.3f} %")
print(f"gold permittivity (rough Drude) {eps_gold.real:.0f} + {eps_gold.imag:.0f} i")
print(f"layer F with gold mirror {f_gold:.4f}, change {100*(f_gold/f_exact-1):.2f} %")
print(f"gold surface resistance {surface_r:.3f} ohm")
print(f"plane-wave absorption: Fresnel {100*absorbed:.2f} %, surface resistance {100*absorbed_rs:.2f} %")
print(f"disc: gold loss within 4500 nm of axis / dipole power {100*gold_share:.2f} %")
print(f"carriers {carriers*1e-6:.0e} cm^-3: index change {n_doped-N_HOST:.4f}, layer F {f_doped:.4f}")
print(f"disc F averaged over 10 meV line, finest grid {f_line:.4f}")
print(f"thermal photons per mode at 300 K {thermal:.5f}")
print(f"ringing Ez^2 averaged over disc / axis value {fine_disc['profile']:.3f}")
print(f"dipole e*2 nm: host radiative lifetime {1e9/gamma0:.1f} ns, in disc {1e9/(gamma0*disc_ext):.1f} ns")
print(f"radiative efficiency in disc for 1 ps non-radiative time {efficiency:.2e}")
print("no test failed")
```

Output:

```
wavelength 10000 nm, photon energy 0.1240 eV, host index 3.3
layer 1500 nm, dipole height 750 nm, disc radius 2000 nm
c*dt/cell 0.6, sufficient bound 0.6325, radial eigenvalue 4.842 /cell^2
pulse width 26.54 fs, pulse centre 159.3 fs
mirror only, no top surface: F integral 1.313114, image formula 1.313114
layer, integral: F total 1.16160, to air 0.00003, guided 1.16157
layer, integral: share escaping to air 0.00 %
GRID 9 cells per layer: cell 166.67 nm, 18.2 cells per host wavelength
  host power/Larmor 1.01460, predicted 1.01460
  host power/Larmor with half-step slip 6.503
  layer F normalised 1.15905, error -0.219 %
  layer F by Larmor value 1.17598, error 1.238 %
  disc F at 10000 nm 2.8450; peak F 2.8582 at 10074.3 nm
GRID 15 cells per layer: cell 100.00 nm, 30.3 cells per host wavelength
  host power/Larmor 1.00525, predicted 1.00526
  host power/Larmor with half-step slip 16.874
  layer F normalised 1.16075, error -0.073 %
  layer F by Larmor value 1.16685, error 0.452 %
  disc F at 10000 nm 2.8779; peak F 2.8826 at 10043.7 nm
GRID 21 cells per layer: cell 71.43 nm, 42.4 cells per host wavelength
  host power/Larmor 1.00268, predicted 1.00268
  host power/Larmor with half-step slip 32.438
  layer F normalised 1.16122, error -0.033 %
  layer F by Larmor value 1.16433, error 0.235 %
  disc F at 10000 nm 2.8867; peak F 2.8898 at 10035.5 nm
layer F extrapolated 1.16171, error 0.009 %
disc F extrapolated at 10000 nm 2.8959
disc peak extrapolated: F 2.8974 at 10027.0 nm
disc F / layer F to air, at 10000 nm 113750.60
coarse disc: box flux/work - 1 = 1.32e-06
coarse disc: change of F from run length 400 vs 800 um of light path -0.0044 %
coarse grid: change of F, walls moved 4500 nm: disc -0.264 %, layer -0.019 %
gold permittivity (rough Drude) -3995 + 2256 i
layer F with gold mirror 1.1593, change -0.20 %
gold surface resistance 1.414 ohm
plane-wave absorption: Fresnel 4.82 %, surface resistance 4.95 %
disc: gold loss within 4500 nm of axis / dipole power 5.54 %
carriers 1e+17 cm^-3: index change -0.0203, layer F 1.1647
disc F averaged over 10 meV line, finest grid 2.6562
thermal photons per mode at 300 K 0.00833
ringing Ez^2 averaged over disc / axis value 0.195
dipole e*2 nm: host radiative lifetime 104.7 ns, in disc 36.2 ns
radiative efficiency in disc for 1 ps non-radiative time 2.77e-05
no test failed
```
